\section*{How Fast Can Low-Pressure Oxygen Fill a Thin Titanium Scavenger?}

\section{The question}

A titanium film 5 nm thick is meant to serve as an oxygen scavenger in a gate stack: it should draw oxygen out of the thin SiO$_2$ interlayer beneath the gate dielectric. Before it is covered, its upper face is exposed to oxygen gas at $10^{-6}$ Torr and 300 K. How long can it stay there before the gas could have supplied half an oxygen atom per titanium atom? How does that time change with pressure, thickness and temperature, and would the film really fill in that time?

The first part is a question of supply. It needs the number of molecules that strike the film and the number of atoms that the film must receive. The last part also needs the fate of the oxygen after it arrives.

\section{How much oxygen arrives}

Let $P$ be the partial pressure of O$_2$ in the undisturbed gas from which molecules reach the film, $T$ the gas temperature, $m$ the mass of one molecule and $k$ Boltzmann's constant. A film that keeps every molecule sends none back, so the density right at its face is only half of that in the undisturbed gas; $P$ does not mean the pressure there. The gas is dilute, so its number density is $n=P/(kT)$. Take the $v$ axis to point from the gas towards the film. In equilibrium the velocity component along it has the Maxwell distribution
\begin{equation}
f(v)=\frac{1}{\sigma\sqrt{2\pi}}\,e^{-v^2/(2\sigma^2)},\qquad \sigma^2=\frac{kT}{m}.
\end{equation}
In a short time $dt$, a molecule with $v>0$ reaches the film if it starts within a distance $v\,dt$. Per unit area there are $n f(v)\,dv\,v\,dt$ such molecules. Division by $dt$ and summation over the approaching molecules gives the flux
\begin{equation}
F=n\int_0^\infty v f(v)\,dv .
\end{equation}
With $w=v^2/(2\sigma^2)$ we have $v\,dv=\sigma^2dw$, and therefore
\begin{align}
F&=\frac{n\sigma^2}{\sigma\sqrt{2\pi}}\int_0^\infty e^{-w}\,dw
=\frac{n\sigma}{\sqrt{2\pi}}\\
&=\frac{P}{kT}\sqrt{\frac{kT}{2\pi m}}
=\frac{P}{\sqrt{2\pi mkT}}. \label{flux}
\end{align}
At fixed pressure a warmer gas delivers fewer molecules: its speed grows as $\sqrt T$, but its density falls as $1/T$.

For O$_2$, $m=5.313\times10^{-26}$ kg. At the stated pressure and temperature $n=3.219\times10^{10}$ cm$^{-3}$, and the factor $\sigma/\sqrt{2\pi}$ is 111.4 m/s. With the factor of 100 that turns metres into centimetres,
\begin{equation}
F=3.219\times10^{10}\times111.4\times100
=3.59\times10^{14}\ \mathrm{cm^{-2}\,s^{-1}}.
\end{equation}
As a test of the counting argument, one million molecules were given random positions and Maxwell velocities, and those that crossed a wall were counted. The count gave $3.592\times10^{14}$ cm$^{-2}$ s$^{-1}$, against $3.585\times10^{14}$ from Eq.~\eqref{flux}. The difference of 0.2\% is within the sampling noise.

\section{How much oxygen the film needs}

Titanium at room temperature is hexagonal close packed. Its unit cell has a rhombic base of side $a$ and area $(\sqrt3/2)a^2$, a height $c$, and two atoms. Hence
\begin{equation}
n_{\rm Ti}=\frac{2}{(\sqrt3/2)a^2c}=\frac{4}{\sqrt3\,a^2c}.
\end{equation}
The rough lattice constants $a=0.295$ nm and $c=0.468$ nm give $n_{\rm Ti}=5.67\times10^{22}$ cm$^{-3}$, or a mass density of 4.51 g/cm$^3$.

Let $L$ be the thickness as deposited, and $x$ the number of oxygen atoms divided by the number of titanium atoms in the whole film. Oxygen swells the film, but does not change the number of metal atoms, so the original thickness is the right one to use. The oxygen needed per area is
\begin{equation}
N_{\rm O}=x\,n_{\rm Ti}L .
\end{equation}
For $L=5$ nm, which is $5\times10^{-7}$ cm, the film holds $2.835\times10^{16}$ titanium atoms per cm$^2$. The target $x=0.5$ asks for $N_{\rm O}=1.418\times10^{16}$ cm$^{-2}$.

\section{The supply time}

Suppose that every striking molecule sticks and that both of its atoms remain in the film. Oxygen atoms then enter at the rate $2F$ per area, and
\begin{equation}
t_0=\frac{N_{\rm O}}{2F}
=\frac{x\,n_{\rm Ti}L\sqrt{2\pi mkT}}{2P}. \label{time}
\end{equation}
The numbers give
\begin{equation}
t_0=\frac{1.418\times10^{16}}{2\times3.585\times10^{14}}\ \mathrm{s}
=19.8\ \mathrm{s}.
\end{equation}
The answer to the supply question is about 20 s. In surface science this exposure is called about 20 langmuir, one langmuir being $10^{-6}$ Torr s.

The size of the result can be read in atomic layers. Suppose that the surface is parallel to the base of the unit cell. It then has $1.327\times10^{15}$ titanium sites per cm$^2$, and one oxygen atom per site arrives in 1.85 s. Successive metal planes lie $c/2=0.234$ nm apart, so 5 nm corresponds to 21.4 planes. Half an atom per metal atom is then 10.7 surface layers of oxygen, and $10.7\times1.85$ s returns 19.8 s.

Equation~\eqref{time} contains the scaling. With all other quantities fixed, the time is proportional to thickness and target composition, inversely proportional to pressure, and proportional to the square root of the gas temperature. At $10^{-8}$ Torr it becomes 1980 s, or 33 minutes. A 10 nm film at the original pressure needs 40 s. The wafer area cancels, provided that the pressure $P$ of the arriving gas is held fixed.

The species matters too. A molecule that leaves $\nu$ oxygen atoms in the film replaces the 2 in the denominator by $\nu$. Water has $\nu=1$ and a mass of about 18 atomic units instead of 32. At equal pressure and unit sticking, its time is therefore longer by $2\sqrt{18/32}=1.5$, which gives 30 s. If the gauge reads $10^{-6}$ Torr of dry air, about 0.21 of the pressure is oxygen, and the time for O$_2$ alone is $19.8/0.21=94$ s. This last number leaves out the nitrogen that titanium can also take up.

\section{What sticking below one does}

Let $s(x)$ be the probability that a striking molecule is retained when the mean composition is $x$. The balance of oxygen atoms per area is
\begin{equation}
n_{\rm Ti}L\frac{dx}{dt}=2F\,s(x).
\end{equation}
Separation of the variables gives the time to reach a final composition $x_f$:
\begin{equation}
t=\frac{n_{\rm Ti}L}{2F}\int_0^{x_f}\frac{dx}{s(x)} .
\end{equation}
Since $s\leq1$, the integral is at least $x_f$. This shows that $t_0$ is a lower bound for the stated gas, pressure and single exposed face. A constant $s$ gives $t=t_0/s$.

A simple decreasing law shows how saturation enters. Let $s=1-x/x_m$, where $x_m$ is the composition at which uptake ends. Then
\begin{align}
\int_0^{x_f}\frac{dx}{1-x/x_m}
&=-x_m\ln\!\left(1-\frac{x_f}{x_m}\right),\\
\frac{t}{t_0}&=\frac{x_m}{x_f}
\ln\frac{1}{1-x_f/x_m}.
\end{align}
For $x_m=1$ and $x_f=0.5$ the factor is $2\ln2=1.39$, and the time is 27 s. If $x_m$ approaches 0.5 from above, the time to reach 0.5 grows without limit. The linear law is an illustration, not a measured property of titanium. It shows that the initial sticking probability, even if it is one, does not settle the filling time.

\section{Can the chamber keep up?}

So far the pressure has been held fixed while the film absorbs gas. Whether this is possible depends on the chamber. A film of area $A$ removes $AF$ molecules per second. Divided by the gas density, this is a pumping speed,
\begin{equation}
S_{\rm film}=\frac{AF}{n}=A\sqrt{\frac{kT}{2\pi m}} .
\end{equation}
A wafer 300 mm in diameter has an area of 707 cm$^2$, and its film pumps at 7873 L/s. To hold $10^{-6}$ Torr against it, the gas supply must provide an extra 0.57 sccm, that is, standard cubic centimetres per minute.

Consider instead a fixed feed. Before the film is exposed, a pump of speed $S_{\rm pump}$ balances a feed of $Q$ molecules per second at density $n_0$, so $Q=S_{\rm pump}n_0$. With the film present, the steady balance is
\begin{equation}
S_{\rm pump}n_0=(S_{\rm pump}+S_{\rm film})\,n .
\end{equation}
The density, and with it the flux, falls by the factor $n/n_0=1/(1+S_{\rm film}/S_{\rm pump})$. The filling time becomes
\begin{equation}
t_{\rm feed}=t_0\left(1+\frac{S_{\rm film}}{S_{\rm pump}}\right).
\end{equation}
For $S_{\rm pump}=1000$ L/s, the pressure falls to 0.113 of its first value, and
\begin{equation}
t_{\rm feed}=19.77\times(1+7.873)\ \mathrm{s}=175\ \mathrm{s}.
\end{equation}
The formula neglects the short settling of the pressure. Integration of the full molecule balance for a chamber of 50 L, starting from the undisturbed pressure, also gives 175 s. Both calculations take the gas to be well mixed; a real chamber has a lower density near the absorbing wafer than near the gas inlet. They also count the wafer as the only titanium surface; freshly coated shields would add to the pumping and lengthen the time.

There are two limits. When $S_{\rm film}\ll S_{\rm pump}$, the pressure hardly changes and the area cancels, as before. When $S_{\rm film}\gg S_{\rm pump}$, nearly all the feed ends in the film, and
\begin{equation}
t_{\rm feed}\simeq t_0\frac{S_{\rm film}}{S_{\rm pump}}
=\frac{N_{\rm O}}{2F}\,\frac{AF}{n\,S_{\rm pump}}
=\frac{N_{\rm O}A}{2Q}.
\end{equation}
Here $F/n$ does not depend on density, so it may be evaluated at $n_0$, which gives $nS_{\rm pump}=Q$. The time is now the number of molecules needed divided by the number fed per second. It grows with wafer area and no longer depends on molecular speed.

A sealed chamber is more restrictive still. At $10^{-6}$ Torr, 50 L of oxygen contains $3.2\times10^{-4}$ of what the film needs. Absorbing all of it would raise $x$ to about $1.6\times10^{-4}$. A pressure reading taken before exposure therefore says little about the dose unless the feed is known.

\section{Which temperature enters the flux?}

The temperature in Eq.~\eqref{flux} belongs to the arriving gas. If molecules rarely collide on their way from the chamber walls to the film, they keep the temperature of the walls, even when the film is hot. The distance between collisions decides this.

Treat the molecules as spheres of diameter $d$. Two of them collide when their centres come within $d$, so each presents a cross section $\pi d^2$. The collision rate of one molecule is $n\pi d^2\langle v_{\rm rel}\rangle$. The difference of two independent Maxwell velocities has twice the variance of one velocity in each component, and hence $\langle v_{\rm rel}\rangle=\sqrt2\,\langle v\rangle$. Division of the mean speed by the collision rate gives
\begin{equation}
\lambda=\frac{\langle v\rangle}{n\pi d^2\sqrt2\langle v\rangle}
=\frac{kT}{\sqrt2\,\pi d^2P}.
\end{equation}
With the rough value $d=0.36$ nm, $\lambda=54$ m. This is far larger than a deposition chamber, so a hot film surrounded by walls at 300 K still receives gas at 300 K, provided that any molecules leaving the film unstuck are cooled by the walls before they return.

The estimate cannot be carried to atmospheric air by pressure scaling alone. An oxygen pressure of 160 Torr would turn 19.8 s into about $10^{-7}$ s, but in air at atmospheric pressure the molecules no longer fly freely to the film. The oxygen needed fills a gas layer of thickness $\ell=N_{\rm O}/(2n)$, about 14 $\mu$m, and must diffuse through the air to reach the film. With a rough gas diffusivity of 0.2 cm$^2$/s, $\ell^2$ divided by the diffusivity is about $10^{-5}$ s. Even so, arrival would hardly limit the uptake; slower steps at the surface and in the solid would be expected to do so.

\section{Does the oxygen spread through the film?}

For the film to fill evenly, the arriving atoms must move inward from the surface. Let $C(z,t)$ be the oxygen density at depth $z$, with constant diffusivity $D$, an influx $J=2F$ at $z=0$ and an impermeable back face at $z=L$. The diffusion equation and boundary conditions are
\begin{equation}
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial z^2},\quad
-D\frac{\partial C}{\partial z}\bigg|_0=J,\quad
\frac{\partial C}{\partial z}\bigg|_L=0 .
\end{equation}
After an initial transient, the profile keeps its shape while its mean rises at the rate $J/L$. Then $D\,\partial^2C/\partial z^2=J/L$. One integration, with zero slope at the back, gives
\begin{equation}
\frac{\partial C}{\partial z}=-\frac{J(L-z)}{DL}.
\end{equation}
A second integration across the film gives
\begin{equation}
C(0)-C(L)=\int_0^L\frac{J(L-z)}{DL}\,dz=\frac{JL}{2D}.
\end{equation}
At time $t_0$ the mean density is $Jt_0/L$. The difference relative to the mean is therefore
\begin{equation}
\delta=\frac{JL/(2D)}{Jt_0/L}=\frac{L^2}{2Dt_0}. \label{delta}
\end{equation}

For an even film, ask that $\delta=0.1$. Equation~\eqref{delta} then requires
\begin{equation}
D=\frac{(5\times10^{-7})^2}{2\times0.1\times19.8}
=6.3\times10^{-14}\ \mathrm{cm^2/s}.
\end{equation}
Take $D=D_0e^{-E/(kT_f)}$ at film temperature $T_f$, with the rough values $D_0=0.5$ cm$^2$/s and $E=2.1$ eV for oxygen in crystalline titanium. Taking the logarithm and solving for the temperature gives
\begin{equation}
T_f=\frac{E}{k\ln(D_0/D)}=821\ \mathrm{K}.
\end{equation}
A numerical solution of the diffusion equation at this temperature, starting from an oxygen-free film, gives $\delta=0.1000$. It confirms that the transient has died out by $t_0$. The temperature itself is no better than its inputs: it is proportional to $E$, so a change of 0.1 eV moves it by about 40 K, and a tenfold change of $D_0$ moves it by 60 to 70 K. The model also lets the metal dissolve any amount of oxygen with the same $D$. At $t_0$ it puts about 0.53 oxygen atoms per titanium atom at the surface, slightly more than the roughly 0.5 that crystalline titanium can dissolve, so an oxide may begin to form there towards the end of the filling.

Inserting $t_0=xn_{\rm Ti}L/(2F)$ into Eq.~\eqref{delta} shows the scaling of the requirement:
\begin{equation}
D=\frac{FL}{\delta\,x\,n_{\rm Ti}} .
\end{equation}
A thicker film or a higher pressure needs faster diffusion. The required film temperature changes much less than the required $D$: a tenfold lower pressure allows a tenfold smaller $D$, but lowers $T_f$ by only about 60 K, because $D$ enters $T_f$ through a logarithm.

At 300 K the same diffusion law gives $D=2.6\times10^{-36}$ cm$^2$/s and $L^2/D\approx10^{23}$ s. Such an extrapolation is not a reliable value of $D$, and grain boundaries offer faster paths. Its meaning is that thermal diffusion through the crystal cannot fill the film in 20 s.

\section{What can happen at 300 K instead}

Titanium at room temperature forms an oxide skin. Its early growth can be helped by the electric field across the oxide, and slows strongly as the skin thickens. To size the effect, assume that growth stalls at 1.5 nm of TiO$_2$ with a density of 3.9 g/cm$^3$. Both values are rough. The skin may be thinner after a short exposure at low pressure, or thicker after a long one; at this density a skin of about 2.4 nm would already hold as much oxygen as the target.

This skin holds $8.8\times10^{15}$ oxygen atoms per cm$^2$, which is 0.62 of the target. The mean composition stops at $x=0.31$. The oxygen is also unevenly placed: the skin has consumed 0.78 nm of the original metal, and in this model the remaining 4.2 nm is free of oxygen. Unit sticking up to this point would take $0.62\times19.8=12$ s, after which the assumed stall prevents the film from reaching 0.5 at all.

The skin's oxygen content does not depend on film thickness, as long as enough metal is present. Its contribution to the mean composition therefore falls as $1/L$, to about 0.16 for a 10 nm film. Thus the supply time grows with thickness, while a stalled skin leaves a larger fraction of a thick film metallic.

\section{What this means for a gate stack}

The scavenger's oxygen budget can be compared with the interlayer. With a rough density of 2.2 g/cm$^3$, 1 nm of SiO$_2$ contains $4.4\times10^{15}$ oxygen atoms per cm$^2$. A capacity of half an oxygen per titanium atom thus equals the oxygen in 3.2 nm of SiO$_2$. At unit sticking, the gas uses up the capacity for 1 nm in 6.2 s, if its oxygen ends up dissolved in the metal. Oxygen that stays in a TiO$_2$ skin costs less: each atom ties up half a titanium atom, and with it room for only a quarter of a dissolved oxygen atom. These are counts of atoms; they do not show that the interlayer will react, or how fast.

A scavenging film a few nanometres thick and an interlayer of about 1 nm or less are realistic sizes. An oxygen pressure of $10^{-6}$ Torr is high for the background of a clean deposition tool; at $10^{-8}$ Torr, one minute supplies about 3\% of the target. Real processing can break the assumptions of fixed pressure and free inward transport. In the examples above, the first changes 20 s to 175 s, and the second, for an assumed stall at 1.5 nm of oxide, stops the uptake at 0.31 instead of 0.5. During a hot anneal, oxygen can move inward, but it may then come from the stack below as well as from the gas, so the impermeable back face also fails.

The 20 s estimate is therefore sound as the shortest supply time at a maintained pressure of the arriving O$_2$. A gauge close to the absorbing film can read as little as half of that pressure, so a reading of $10^{-6}$ Torr taken there can mean a time as short as about 10 s. It is useful for limiting exposure before capping, because it assumes the greatest possible capture of that gas. An exposure well below it leaves most of the capacity intact as far as this gas is concerned. Water or other gases that carry oxygen, if present in addition to the O$_2$, shorten the time. The 20 s estimate is not the time in which a titanium film at 300 K becomes uniformly half filled. The numerical output lists the main inputs and intermediate values.

\section*{Computed values}
\begin{verbatim}
O2 pressure: 1.0e-06 Torr
gas temperature: 300 K
Ti thickness: 5.0 nm
target O per Ti: 0.50
Ti lattice a, c (rough): 0.295, 0.468 nm
O2 mass: 5.3134e-26 kg
O2 gas density: 3.219e+10 cm^-3
mean inward velocity term: 111.38 m/s
O2 flux, formula: 3.585e+14 cm^-2 s^-1
O2 flux, wall count: 3.592e+14 cm^-2 s^-1
Ti density, formula: 5.670e+22 cm^-3
Ti density, lattice count: 5.670e+22 cm^-3
Ti mass density: 4.51 g/cm3
Ti atoms per area: 2.835e+16 cm^-2
O atoms needed per area: 1.418e+16 cm^-2
fill time at unit sticking: 19.8 s
exposure: 19.8 langmuir
surface Ti sites: 1.327e+15 cm^-2
time for one O per surface Ti: 1.85 s
O2 diameter (rough): 0.36 nm
relative speed / mean speed, sampled: 1.414
mean free path: 54 m
wafer diameter: 300 mm
wafer area: 707 cm2
chamber volume: 50 L
chamber pump speed: 1000 L/s
film pumping speed: 7873 L/s
pressure factor at fixed feed: 0.113
fill time at fixed feed, formula: 175 s
fill time at fixed feed, integrated: 175 s
feed taken by film at full pressure: 0.57 sccm
sealed-chamber O2 stock / need: 3.21e-04
O2 fraction of air (rough): 0.21
fill time if pressure is air, O2 only: 94 s
diffusion prefactor (rough): 0.5 cm2/s
diffusion barrier (rough): 2.1 eV
O diffusivity in Ti at 300 K: 2.6e-36 cm2/s
L^2/D at 300 K: 9.5e+22 s
diffusivity for 10% difference: 6.32e-14 cm2/s
film temperature for 10% difference: 821 K
difference / mean, diffusion solution: 0.1000
oxide skin thickness (rough): 1.5 nm
oxide skin density (rough): 3.9 g/cm3
O held by skin: 8.82e+15 cm^-2
skin oxygen / target: 0.62
mean O per Ti with skin only: 0.31
Ti consumed by skin: 0.78 nm
SiO2 density (rough): 2.2 g/cm3
O in 1 nm of SiO2: 4.41e+15 cm^-2
SiO2 thickness matching capacity: 3.2 nm
exposure time costing 1 nm SiO2 capacity: 6.2 s
\end{verbatim}
